**Minimum of thermal conductance times resistance for unequal thermoelectric legs**

For legs with resistivity \(\rho_i\), thermal conductivity \(k_i\) and area-to-length ratio \(g_i\), the product \(KR\) is smallest at \(g_n/g_p=\sqrt{\rho_nk_p/(\rho_pk_n)}\), where it equals \((\sqrt{k_n\rho_n}+\sqrt{k_p\rho_p})^2\). The program asserts this against numerical minimization for 30 random sets of materials, and asserts that 20,000 random geometries of the example couple stay above the bound. A finite-difference solution of the heat equation, searched over current and area ratio together at fixed total area, gives the same ratio, 1.5811, and the same lowest temperature, 248.1 K, for legs of 20 µm and 200 µm. The program also asserts the cold-junction heat balance, the formula for the cost of a wrong ratio, the coincidence of the two temperature profiles at the optimum, and the shifted optimum with contact resistance. The solver shares the assumptions of constant properties and one-dimensional heat flow, so it tests the derivation and not the model. The output shows a largest temperature difference of 51.9 K at the optimum, 50.0 K for equal areas and 44.9 K for the inverted ratio. The last block of the output sizes the neglected effects from rough inputs; apart from the contact optimum, these are estimates and not tests.

## Program and output

```python
"""
Result under test: for a thermocouple with n and p legs, the product K*R of
total thermal conductance and series electrical resistance is smallest when
    x = (A_n/L_n)/(A_p/L_p) = sqrt(rho_n*k_p/(rho_p*k_n)),
and the minimum is (sqrt(k_n*rho_n) + sqrt(k_p*rho_p))**2.
Symbols: A area, L length, rho resistivity, k thermal conductivity,
S = alpha_p - alpha_n (Seebeck coefficients), Z = S**2/(K*R),
Th, Tc hot and cold junction temperatures. SI units inside the program.
The independent road is a finite-difference solution of the heat equation.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.optimize import minimize, minimize_scalar

# Rough typical values for bismuth-telluride-type films
rho_n, rho_p = 20e-6, 10e-6
k_n, k_p = 1.2, 1.5
alpha_n, alpha_p = -160e-6, 200e-6
S = alpha_p - alpha_n
length, total_area, Th = 20e-6, 5000e-12, 300.0


def conductance(area_n, area_p, leg_length):
    return (k_n * area_n + k_p * area_p) / leg_length


def resistance(area_n, area_p, leg_length):
    return leg_length * (rho_n / area_n + rho_p / area_p)


def split_area(x):
    return total_area * x / (1 + x), total_area / (1 + x)


def optimal_ratio(rn, rp, kn, kp):
    return np.sqrt(rn * kp / (rp * kn))


def minimum_product(rn, rp, kn, kp):
    return (np.sqrt(kn * rn) + np.sqrt(kp * rp)) ** 2


def coldest(Z):
    return (np.sqrt(1 + 2 * Z * Th) - 1) / Z


def solve_leg(T_cold, T_hot, current, rho, k, area, leg_length):
    """Temperature profile and heat delivered by the leg to its cold end."""
    cells = 100
    h = leg_length / cells
    bands = np.ones((3, cells - 1))
    bands[1] = -2.0
    source = np.full(cells - 1, -rho * (current / area) ** 2 * h**2 / k)
    source[0] -= T_cold
    source[-1] -= T_hot
    inner = solve_banded((1, 1), bands, source)
    T = np.concatenate(([T_cold], inner, [T_hot]))
    slope = (-3 * T[0] + 4 * T[1] - T[2]) / (2 * h)
    return T, k * area * slope


def net_cooling(T_cold, current, areas, leg_length):
    heat_n = solve_leg(T_cold, Th, current, rho_n, k_n, areas[0], leg_length)[1]
    heat_p = solve_leg(T_cold, Th, current, rho_p, k_p, areas[1], leg_length)[1]
    return S * current * T_cold - heat_n - heat_p


def unloaded_cold_temperature(current, areas, leg_length):
    """Cold temperature at zero load; net cooling is linear in it."""
    f1 = net_cooling(200.0, current, areas, leg_length)
    f2 = net_cooling(300.0, current, areas, leg_length)
    return 200.0 - f1 * 100.0 / (f2 - f1)


def search_coldest(leg_length):
    """Search area ratio and current together, using only the heat solver."""
    guess = 0.3 * 20e-6 / leg_length

    def target(v):
        return unloaded_cold_temperature(
            guess * np.exp(v[1]), split_area(np.exp(v[0])), leg_length)

    found = minimize(target, [0.0, 0.0], method="Nelder-Mead",
                     options={"xatol": 1e-5, "fatol": 1e-7, "maxiter": 500})
    return np.exp(found.x[0]), guess * np.exp(found.x[1]), found.fun


# Optimum from the formulas
x_opt = optimal_ratio(rho_n, rho_p, k_n, k_p)
KR_min = minimum_product(rho_n, rho_p, k_n, k_p)
area_n, area_p = split_area(x_opt)
K = conductance(area_n, area_p, length)
R = resistance(area_n, area_p, length)
Z = S**2 / KR_min
Tc = coldest(Z)
dT = Th - Tc
current = S * Tc / R

# Test: numerical minimum of K*R for many random materials
rng = np.random.default_rng(4)
for _ in range(30):
    rn, rp, kn, kp = np.exp(rng.uniform(-1.5, 1.5, 4))

    def product(u):
        gn, gp = np.exp(u), 1.0
        return (kn * gn + kp * gp) * (rn / gn + rp / gp)

    best = minimize_scalar(product, bounds=(-6, 6), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(np.exp(best.x) / optimal_ratio(rn, rp, kn, kp) - 1) < 1e-5
    assert abs(best.fun / minimum_product(rn, rp, kn, kp) - 1) < 1e-9

# Test: no geometry with four free dimensions goes below the bound
An, Ap, Ln, Lp = np.exp(rng.uniform(-2, 2, (4, 20000)))
sample = (k_n * An / Ln + k_p * Ap / Lp) * (rho_n * Ln / An + rho_p * Lp / Ap)
assert sample.min() >= KR_min * (1 - 1e-12)
assert sample.min() < KR_min * 1.0001

# Test: exact cost of a wrong ratio


def direct_product(x):
    areas = split_area(x)
    return conductance(*areas, length) * resistance(*areas, length)


for x in (0.2, 1.0, 1 / x_opt, 2 * x_opt, 7.0):
    excess = (4 * np.sqrt(k_n * rho_n * k_p * rho_p)
              * np.sinh(np.log(x / x_opt) / 2) ** 2)
    assert abs(direct_product(x) - KR_min - excess) < 1e-11 * KR_min

# Test: cold-junction balance, with half of the Joule heat at each end
solver_net = net_cooling(270.0, 0.25, (area_n, area_p), length)
formula_net = S * 0.25 * 270.0 - 0.5 * 0.25**2 * R - K * (Th - 270.0)
assert abs(solver_net - formula_net) < 1e-8 * S * 0.25 * 270.0

# Test: deepest cooling picks the same ratio, at two leg lengths
x_found, I_found, Tc_found = search_coldest(length)
x_long, I_long, Tc_long = search_coldest(10 * length)
for ratio, temperature in ((x_found, Tc_found), (x_long, Tc_long)):
    assert abs(ratio / x_opt - 1) < 1e-3
    assert abs(temperature - Tc) < 1e-4
assert abs(I_found / current - 1) < 1e-3
assert abs(I_long * 10 / current - 1) < 1e-3

# Test: profiles coincide at the optimum, but not for equal areas
Tn = solve_leg(Tc, Th, current, rho_n, k_n, area_n, length)[0]
Tp = solve_leg(Tc, Th, current, rho_p, k_p, area_p, length)[0]
bulge = Tn[50] - 0.5 * (Tc + Th)
assert np.max(np.abs(Tn - Tp)) < 1e-6
assert abs(bulge - current**2 * rho_n * length**2
           / (8 * k_n * area_n**2)) < 1e-6
half = total_area / 2
Tn_eq = solve_leg(Tc, Th, current, rho_n, k_n, half, length)[0]
Tp_eq = solve_leg(Tc, Th, current, rho_p, k_p, half, length)[0]
bulge_n_eq = Tn_eq[50] - 0.5 * (Tc + Th)
bulge_p_eq = Tp_eq[50] - 0.5 * (Tc + Th)
assert abs(bulge_n_eq - bulge_p_eq) > 1.0

KR_equal = direct_product(1.0)
KR_inverted = direct_product(1 / x_opt)
KR_double = direct_product(2 * x_opt)
dT_equal = Th - coldest(S**2 / KR_equal)
dT_inverted = Th - coldest(S**2 / KR_inverted)

# Neglected effects; all inputs here are rough typical values
contact = 1e-11                         # ohm m^2, each interface
R_contact = 2 * contact * (1 / area_n + 1 / area_p)
x_contact = optimal_ratio(rho_n + 2 * contact / length,
                          rho_p + 2 * contact / length, k_n, k_p)


def product_with_contacts(u):
    an, ap = split_area(np.exp(u))
    extra = 2 * contact * (1 / an + 1 / ap)
    return conductance(an, ap, length) * (resistance(an, ap, length) + extra)


best = minimize_scalar(product_with_contacts, bounds=(-3, 3),
                       method="bounded", options={"xatol": 1e-9})
assert abs(np.exp(best.x) / x_contact - 1) < 1e-5

fill = 0.30                             # leg area over module area
pitch = np.sqrt(total_area / (2 * fill))
rho_cu, strap_width, strap_thick = 1.7e-8, 50e-6, 5e-6
R_straps = 2 * rho_cu * pitch / (strap_width * strap_thick)
k_air = 0.026
K_air = k_air * total_area * (1 / fill - 1) / length
KR_real = (K + K_air) * (R + R_contact + R_straps)
dT_real = Th - coldest(S**2 / KR_real)

power_n, power_p, power_S = 1.5, 2.0, 0.5   # rho and alpha as powers of T


def at_temperature(T):
    t = T / 300.0
    rn, rp = rho_n * t**power_n, rho_p * t**power_p
    ratio = optimal_ratio(rn, rp, k_n, k_p)
    return ratio, minimum_product(rn, rp, k_n, k_p), t ** (2 * power_S)


T_use, T_mean = 360.0, 0.5 * (Th + Tc)
x_use, KR_use, S2_use = at_temperature(T_use)
x_mean, KR_mean, S2_mean = at_temperature(T_mean)
thomson = power_S * S * current * dT / (current**2 * R)

# In-plane data used by mistake for current across the layers
an_rho_n, an_rho_p, an_k = 4.0, 2.7, 2.0
cross = (rho_n * an_rho_n, rho_p * an_rho_p, k_n / an_k, k_p / an_k)
x_cross, KR_cross = optimal_ratio(*cross), minimum_product(*cross)

k_si, thick_si = 150.0, 0.5e-3
rejected = S * current * dT + current**2 * R
flux = rejected * fill / total_area
rise = flux * thick_si / k_si


def pct(value):
    return f"{100 * value:.1f} %"


print("INPUTS (rough typical values)")
print(f"resistivity n, p: {rho_n*1e6:.1f}, {rho_p*1e6:.1f} uohm m")
print(f"thermal conductivity n, p: {k_n:.2f}, {k_p:.2f} W/(m K)")
print(f"Seebeck n, p: {alpha_n*1e6:.0f}, {alpha_p*1e6:.0f} uV/K")
print(f"leg length {length*1e6:.0f} um, total area {total_area*1e12:.0f} um^2")
print(f"hot junction: {Th:.0f} K")
print("OPTIMUM")
print(f"x = g_n/g_p: {x_opt:.4f}")
print(f"k*rho n, p: {k_n*rho_n*1e6:.2f}, {k_p*rho_p*1e6:.2f} 1e-6 V^2/K")
print(f"areas n, p: {area_n*1e12:.0f}, {area_p*1e12:.0f} um^2")
print(f"g_n, g_p: {area_n/length*1e6:.1f}, {area_p/length*1e6:.1f} um")
print(f"K: {K*1e3:.4f} mW/K;  R: {R*1e3:.1f} mohm")
print(f"minimum KR: {KR_min*1e6:.2f} 1e-6 V^2/K")
print(f"Z: {Z*1e3:.3f} 1e-3/K;  Z*Th: {Z*Th:.3f}")
print(f"Tc: {Tc:.1f} K;  largest difference: {dT:.1f} K")
print(f"current: {current:.3f} A;  J in n leg: {current/area_n*1e-7:.1f} kA/cm^2")
print(f"mid-leg bulge, both legs: {bulge:.1f} K")
print("HEAT-SOLVER SEARCH")
print(f"20 um legs: x {x_found:.4f}, I {I_found:.3f} A, Tc {Tc_found:.1f} K")
print(f"200 um legs: x {x_long:.4f}, I {I_long:.4f} A, Tc {Tc_long:.1f} K")
print("OTHER RATIOS")
print(f"equal areas: KR {KR_equal*1e6:.2f} 1e-6 V^2/K")
print(f"equal areas: excess {pct(KR_equal/KR_min-1)}, dT {dT_equal:.1f} K")
print(f"equal areas, same I: bulge n {bulge_n_eq:.1f}, p {bulge_p_eq:.1f} K")
print(f"inverted ratio {1/x_opt:.4f}: KR {KR_inverted*1e6:.2f} 1e-6 V^2/K")
print(f"inverted: excess {pct(KR_inverted/KR_min-1)}, dT {dT_inverted:.1f} K")
print(f"twice the best ratio: excess {pct(KR_double/KR_min-1)}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"contact resistivity: {contact*1e4:.1e} ohm cm^2 per interface")
print(f"contacts: {R_contact*1e3:.1f} mohm, {pct(R_contact/R)} of R")
print(f"contacts ten times worse: {pct(10*R_contact/R)} of R")
print(f"best x with contacts: {x_contact:.4f}")
print(f"copper straps: {strap_width*1e6:.0f} um wide, {strap_thick*1e6:.0f} um thick")
print(f"fill factor {fill:.2f}; spacing of leg centres {pitch*1e6:.0f} um")
print(f"two straps: {R_straps*1e3:.1f} mohm, {pct(R_straps/R)} of R")
print(f"air, k {k_air:.3f} W/(m K): {pct(K_air/K)} of K")
print(f"contacts+straps+air: KR up {pct(KR_real/KR_min-1)}, dT {dT_real:.1f} K")
print(f"powers of T: rho_n {power_n}, rho_p {power_p}, alpha {power_S}")
print(f"at {T_use:.0f} K: x {x_use:.4f}, KR change {pct(KR_use/KR_min-1)}")
print(f"at {T_use:.0f} K: S^2 change {pct(S2_use-1)}")
print(f"at mean {T_mean:.0f} K: x {x_mean:.4f}, KR change {pct(KR_mean/KR_min-1)}")
print(f"at mean {T_mean:.0f} K: S^2 change {pct(S2_mean-1)}")
print(f"Thomson heat over Joule heat: {pct(thomson)}")
print(f"cross/in-plane rho n, p: {an_rho_n}, {an_rho_p}; in/cross k: {an_k}")
print(f"wrong-axis data: true x {x_cross:.4f}, KR change {pct(KR_cross/KR_min-1)}")
print(f"heat rejected: {rejected*1e3:.1f} mW, flux {flux*1e-4:.0f} W/cm^2")
print(f"silicon {thick_si*1e3:.1f} mm, k {k_si:.0f} W/(m K): rise {rise:.1f} K")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical values)
resistivity n, p: 20.0, 10.0 uohm m
thermal conductivity n, p: 1.20, 1.50 W/(m K)
Seebeck n, p: -160, 200 uV/K
leg length 20 um, total area 5000 um^2
hot junction: 300 K
OPTIMUM
x = g_n/g_p: 1.5811
k*rho n, p: 24.00, 15.00 1e-6 V^2/K
areas n, p: 3063, 1937 um^2
g_n, g_p: 153.1, 96.9 um
K: 0.3291 mW/K;  R: 233.8 mohm
minimum KR: 76.95 1e-6 V^2/K
Z: 1.684 1e-3/K;  Z*Th: 0.505
Tc: 248.1 K;  largest difference: 51.9 K
current: 0.382 A;  J in n leg: 12.5 kA/cm^2
mid-leg bulge, both legs: 13.0 K
HEAT-SOLVER SEARCH
20 um legs: x 1.5811, I 0.382 A, Tc 248.1 K
200 um legs: x 1.5811, I 0.0382 A, Tc 248.1 K
OTHER RATIOS
equal areas: KR 81.00 1e-6 V^2/K
equal areas: excess 5.3 %, dT 50.0 K
equal areas, same I: bulge n 19.5, p 7.8 K
inverted ratio 0.6325: KR 94.02 1e-6 V^2/K
inverted: excess 22.2 %, dT 44.9 K
twice the best ratio: excess 12.3 %
NEGLECTED EFFECTS (rough inputs)
contact resistivity: 1.0e-07 ohm cm^2 per interface
contacts: 16.9 mohm, 7.2 % of R
contacts ten times worse: 72.1 % of R
best x with contacts: 1.5448
copper straps: 50 um wide, 5 um thick
fill factor 0.30; spacing of leg centres 91 um
two straps: 12.4 mohm, 5.3 % of R
air, k 0.026 W/(m K): 4.6 % of K
contacts+straps+air: KR up 17.7 %, dT 46.1 K
powers of T: rho_n 1.5, rho_p 2.0, alpha 0.5
at 360 K: x 1.5107, KR change 36.9 %
at 360 K: S^2 change 20.0 %
at mean 274 K: x 1.6173, KR change -14.4 %
at mean 274 K: S^2 change -8.6 %
Thomson heat over Joule heat: 10.4 %
cross/in-plane rho n, p: 4.0, 2.7; in/cross k: 2.0
wrong-axis data: true x 1.9245, KR change 69.7 %
heat rejected: 41.3 mW, flux 248 W/cm^2
silicon 0.5 mm, k 150 W/(m K): rise 8.3 K
all tests passed
```
